# Exciton absorption at a dipole-forbidden gap and the Cu₂O yellow series

A crystal with inversion symmetry has a direct gap $E_g$ at $\mathbf k=0$. The valence and conduction states at the gap have the same parity, so the momentum operator, which is odd, does not connect them. Light can still create electron-hole pairs near the gap, and the problem is to find the resulting spectrum when electron and hole attract each other.

The model has parabolic, isotropic bands with reduced mass $\mu$ and a Coulomb attraction screened by a static dielectric constant $\varepsilon$. Electron-hole exchange, phonons, short-range corrections to the attraction and the photon's momentum are neglected. SI units are used, $m_0$ is the free-electron mass, $V$ is the crystal volume and $\mathbf e$ is a real unit polarization vector. The natural length and energy are

$$a=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{\mu e^2},\qquad \mathrm{Ry}=\frac{\hbar^2}{2\mu a^2}.$$

## (a) From the absorption rate to the pair envelope

**Question.** Express the absorptive part $\varepsilon_2$ of the dielectric function through the envelope $\phi_\lambda(\mathbf r)$ of each exciton $\lambda$, when the interband momentum near the gap is $\mathbf e\cdot\mathbf p_{cv}(\mathbf k)=\mathbf w\cdot\mathbf k$. Which angular momenta contribute?

**Solution.** A vector potential $\mathbf eA_0\cos\omega t$ couples through $(e/m_0)\mathbf A\cdot\mathbf P$, where $\mathbf P$ is the total electron momentum. The absorbing half of the cosine has amplitude $eA_0/2m_0$, so the golden rule gives the rate

$$\Gamma=\frac{2\pi}{\hbar}\frac{e^2A_0^2}{4m_0^2}\sum_\lambda|\langle\lambda|\mathbf e\cdot\mathbf P|0\rangle|^2\,\delta(\hbar\omega-E_\lambda).$$

The electric field has amplitude $\omega A_0$, and the mean power lost per volume is $\tfrac12\omega\varepsilon_0\varepsilon_2(\omega A_0)^2$. Setting this equal to $\hbar\omega\Gamma/V$ gives

$$\varepsilon_2(\omega)=\frac{\pi e^2}{\varepsilon_0m_0^2\omega^2V}\sum_\lambda|\langle\lambda|\mathbf e\cdot\mathbf P|0\rangle|^2\,\delta(\hbar\omega-E_\lambda).$$

Spin states are counted in $\lambda$. An exciton is a superposition of vertical pairs, $|\lambda\rangle=\sum_{\mathbf k}A_\lambda(\mathbf k)c^\dagger_{c\mathbf k}c_{v\mathbf k}|0\rangle$, with $\sum_{\mathbf k}|A_\lambda|^2=1$. Without exchange and without coupling to de-excitations, and with band overlaps replaced by one, the Bethe-Salpeter equation is

$$\Big(E_g+\frac{\hbar^2k^2}{2\mu}\Big)A(\mathbf k)-\sum_{\mathbf k'}\frac{e^2}{\varepsilon_0\varepsilon V|\mathbf k-\mathbf k'|^2}A(\mathbf k')=E\,A(\mathbf k).$$

Define $\phi(\mathbf r)=V^{-1/2}\sum_{\mathbf k}A(\mathbf k)e^{i\mathbf k\cdot\mathbf r}$, which is normalized to one. The convolution becomes a product, and $\phi$ obeys the Wannier equation

$$\Big(-\frac{\hbar^2\nabla^2}{2\mu}-\frac{e^2}{4\pi\varepsilon_0\varepsilon r}\Big)\phi=(E-E_g)\phi.$$

The matrix element is $\sum_{\mathbf k}A^*(\mathbf k)\,\mathbf w\cdot\mathbf k$. Differentiating $\phi^*$ at the origin gives $\nabla\phi^*(0)=-iV^{-1/2}\sum_{\mathbf k}\mathbf kA^*(\mathbf k)$, hence

$$\frac{|\langle\lambda|\mathbf e\cdot\mathbf P|0\rangle|^2}{V}=|\mathbf w\cdot\nabla\phi^*_\lambda(0)|^2 .$$

An $s$ envelope has an even $A(\mathbf k)$. The terms at $\mathbf k$ and $-\mathbf k$ cancel, so its cusp at the origin contributes nothing. An envelope of angular momentum $l$ starts as $r^l$, so its gradient at the origin vanishes for $l\ge2$. Only $p$ envelopes remain at this order in $\mathbf k$. Cubic terms in $\mathbf p_{cv}(\mathbf k)$, left out here, could also couple to $f$ envelopes.

The pair must have zero relative angular momentum to be found at zero separation. Here the strength instead measures how steeply the envelope passes through zero there.

## (b) Origin of the linear coupling

**Question.** Find $\mathbf w$ from the states at $\mathbf k=0$.

**Solution.** The periodic parts $u_{n\mathbf k}$ of the Bloch states are eigenfunctions of $H_0+(\hbar/m_0)\mathbf k\cdot\mathbf p+\hbar^2k^2/2m_0$. To first order,

$$u_{n\mathbf k}=u_n+\frac{\hbar}{m_0}\sum_l\frac{\mathbf k\cdot\mathbf p_{ln}}{E_n-E_l}\,u_l ,$$

where parity restricts $l$ to odd states when $n$ is even. The interband element is $\langle u_{c\mathbf k}|\mathbf p+\hbar\mathbf k|u_{v\mathbf k}\rangle$. Its $\hbar\mathbf k$ part vanishes because the two states are orthogonal at the same $\mathbf k$. The zeroth-order part vanishes by parity. Correcting first the valence and then the conduction state leaves

$$w_j=\frac{\hbar}{m_0}\sum_l\left[\frac{(\mathbf e\cdot\mathbf p_{cl})\,p^j_{lv}}{E_v-E_l}+\frac{p^j_{cl}\,(\mathbf e\cdot\mathbf p_{lv})}{E_c-E_l}\right].$$

Thus $\mathbf w$ has the dimension of momentum times length and depends on polarization. With spin-orbit coupling, $\mathbf p$ is to be read as $m_0$ times the velocity operator, which is also odd. The linear law requires $\hbar\,\mathbf k\cdot\mathbf p_{ln}/m_0$ to be small compared with the energy distances to the odd bands. The mixing with other even bands, which is of second order in $\mathbf k$, must also be small; a nearby even band can make this the stricter condition. Both must hold for the wavevectors that contribute to the matrix element in part (a), which extend well beyond those that dominate the envelope's norm.

## (c) The discrete lines

**Question.** Find the energies and strengths of the bound states that absorb.

**Solution.** Measure length in $a$ and energy from the gap in Ry. For $l=1$ and energy $-\kappa^2$, the radial equation is

$$R''+\frac2rR'-\frac2{r^2}R+\frac2rR=\kappa^2R .$$

Put $R=c\,r\,g(r)$ with $g(0)=1$, so that $c$ is the slope at the origin. The centrifugal term cancels, leaving $rg''+4g'+(2-\kappa^2r)g=0$. Then put $g=e^{-\kappa r}f$ and $s=2\kappa r$. Substitution and division by $2\kappa$ give

$$s f''+(4-s)f'+\Big(\frac1\kappa-2\Big)f=0,$$

with primes now denoting $d/ds$. A series $f=\sum_jb_js^j$ requires

$$b_{j+1}=\frac{j+2-1/\kappa}{(j+1)(j+4)}\,b_j .$$

If it never stops, $f$ grows like $e^s$ up to a power, and $R$ cannot be normalized. It stops at degree $N=0,1,2,\dots$ when $1/\kappa=N+2\equiv n$. Therefore

$$E_n=E_g-\frac{\mathrm{Ry}}{n^2},\qquad n=2,3,4,\dots$$

There is no $p$ state with $n=1$, so the dipole series begins at $n=2$.

Normalization fixes $c$. Since $r=ns/2$,

$$1=\int_0^\infty R^2r^2dr=c^2\Big(\frac n2\Big)^5\int_0^\infty s^4e^{-s}f^2ds .$$

To evaluate the integral, write the equation as $(s^4e^{-s}f')'+Ns^3e^{-s}f=0$. Solutions with different $N$ are therefore orthogonal with weight $s^3e^{-s}$. The polynomial

$$D(s)=s^{-3}e^s\frac{d^N}{ds^N}\big(s^{N+3}e^{-s}\big)$$

has degree $N$ and, after $N$ integrations by parts, is orthogonal with the same weight to every polynomial of lower degree. These two properties fix a polynomial up to a factor, so $f=D/D(0)$. Leibniz's rule gives

$$D(0)=\frac{(N+3)!}{3!},\qquad D=(-1)^N\big[s^N-N(N+3)s^{N-1}+\dots\big].$$

Insert the definition for one factor of $D$ and integrate by parts $N$ times. The boundary terms vanish, and only the two leading terms of $sD$ survive the $N$ derivatives:

$$\begin{aligned}
\int_0^\infty s^4e^{-s}D^2ds
&=\int_0^\infty\big[(N+1)!\,s-N(N+3)N!\big]s^{N+3}e^{-s}ds\\
&=N!(N+3)!\big[(N+1)(N+4)-N(N+3)\big]\\
&=2n\,(n-2)!\,(n+1)! .
\end{aligned}$$

The last bracket is $2N+4=2n$. Dividing by $D(0)^2=[(n+1)!]^2/36$ gives

$$\int_0^\infty s^4e^{-s}f^2ds=\frac{72n\,(n-2)!}{(n+1)!}=\frac{72}{n^2-1}.$$

Restoring $a$,

$$c_n^2=\frac{32}{n^5}\frac{n^2-1}{72\,a^5}=\frac{4(n^2-1)}{9n^5a^5}.$$

The three real $p$ envelopes behave near the origin as $\sqrt{3/4\pi}\,c_nx_i$, with $i=x,y,z$. Their gradients are $\sqrt{3/4\pi}\,c_n$ along the three axes. The total strength of the $n$th line is therefore

$$\boxed{S_n=\frac{3c_n^2}{4\pi}|\mathbf w|^2=\frac{|\mathbf w|^2}{3\pi a^5}\,\frac{n^2-1}{n^5}}$$

For large $n$ this falls as $1/n^3$, in proportion to the spacing of the levels. Part (e) uses this to join the lines to the continuum.

The law concerns squared momentum matrix elements per volume. Part (a) gives the area of a line in $\varepsilon_2$, integrated over photon energy, as $\pi e^2\hbar^2S_n/(\varepsilon_0m_0^2E_n^2)$. Its oscillator strength per volume is $2S_n/(m_0E_n)$. The extra energy factors vary little when $\mathrm{Ry}\ll E_g$.

## (d) The continuum

**Question.** Find the strength per unit energy above the gap and compare it with that of free pairs.

**Solution.** Let $x=(\hbar\omega-E_g)/\mathrm{Ry}=k^2$, with $k$ in units of $1/a$, and let $\eta=1/k$. Replacing $\kappa$ by $ik$ changes the series ratio of part (c) to $(j+2+i\eta)/[(j+1)(j+4)]$. The regular solution has the integral form

$$R=\frac{6c\,r\,e^{-ikr}}{|\Gamma(2+i\eta)|^2}\int_0^1e^{2ikrt}\,t^{1+i\eta}(1-t)^{1-i\eta}dt .$$

Expanding the exponential and using the beta integral reproduces the series, including its first term $R\to cr$.

At large $r$ the rapidly oscillating integral comes from its endpoints. Rotating the contour near $t=0$ gives

$$X=\Gamma(2+i\eta)(-2ikr)^{-2-i\eta},\qquad |X|=\frac{|\Gamma(2+i\eta)|e^{-\pi\eta/2}}{4k^2r^2}.$$

The endpoint $t=1$ gives $e^{2ikr}X^*$. Their sum is $2e^{ikr}\,\mathrm{Re}(e^{-ikr}X)$, so $u=rR$ oscillates with amplitude

$$B=\frac{3c\,e^{-\pi\eta/2}}{k^2|\Gamma(2+i\eta)|}.$$

To normalize per unit energy, enclose the pair in a large sphere of radius $L$. A normalized state has $B^2L/2=1$. Successive states differ by $\pi$ in the phase $kL$, apart from terms negligible as $L\to\infty$. Their density in $x$ is thus $(L/\pi)(dk/dx)=L/(2\pi k)$. Multiplying squared amplitude by density gives $B^2=1/(\pi k)$. Solving for $c^2$,

$$c^2=\frac{k^3}{9\pi}e^{\pi\eta}|\Gamma(2+i\eta)|^2 .$$

The identities $|\Gamma(2+i\eta)|^2=(1+\eta^2)\pi\eta/\sinh\pi\eta$ and $e^{\pi\eta}/\sinh\pi\eta=2/(1-e^{-2\pi\eta})$, together with $k\eta=1$, give

$$c^2=\frac29\,\frac{1+x}{1-e^{-2\pi/\sqrt x}}\frac1{\mathrm{Ry}\,a^5}.$$

The angular factor is the same as for the lines. The strength density is

$$S(x)=\frac{|\mathbf w|^2}{6\pi\,\mathrm{Ry}\,a^5}\,\frac{1+x}{1-e^{-2\pi/\sqrt x}},\qquad x>0.$$

Without attraction, $\eta=0$ at fixed $k$, so $c^2=k^3/9\pi$ and

$$S_{\rm free}(x)=\frac{|\mathbf w|^2x^{3/2}}{12\pi^2\,\mathrm{Ry}\,a^5}.$$

One factor $x^{1/2}$ comes from the density of pair states and one factor $x$ from the squared coupling. The attraction enhances this by

$$\frac{S}{S_{\rm free}}=\Big(1+\frac1x\Big)\frac{2\pi/\sqrt x}{1-e^{-2\pi/\sqrt x}} .$$

The ratio is 84 at $x=0.2$, 12.6 at $x=1$ and 4.1 at $x=4$. It tends to one far above the gap, as $1+\pi/\sqrt x$ to leading order, so a free-pair fit made a few Rydbergs above the gap would misstate the coupling.

## (e) The series limit

**Question.** How do the lines and the continuum meet at the gap?

**Solution.** From $E_n-E_g=-\mathrm{Ry}/n^2$, the level spacing at large $n$ is $2\,\mathrm{Ry}/n^3$, so the level density is $n^3/(2\,\mathrm{Ry})$. The smoothed strength is

$$S_n\frac{n^3}{2\,\mathrm{Ry}}=\frac{|\mathbf w|^2}{6\pi\,\mathrm{Ry}\,a^5}\Big(1-\frac1{n^2}\Big).$$

At the line, $x=-1/n^2$, and the bracket is $1+x$. Just above the gap the exponential in $S(x)$ is negligible and the same factor $1+x$ appears. The smoothed spectrum therefore has the same value and slope on both sides of the gap.

As the full linewidth grows past the spacing $2\,\mathrm{Ry}/n^3$, neighbouring lines merge into this smooth absorption. For equally spaced Lorentzian lines the remaining ripple is about 9% when the width equals the spacing and below 1% when it is twice the spacing. The gap is then not marked by a separate threshold. In particular, the free-pair onset $(\hbar\omega-E_g)^{3/2}$ has been replaced by a finite value.

## (f) Symmetry of the yellow gap

**Question.** In Cu₂O the yellow gap lies between a $\Gamma_7^+$ valence state and a $\Gamma_6^+$ conduction state of the cubic group. Does the theory apply, and does the absorption depend on polarization?

**Solution.** Both states are even, so the band-edge dipole element vanishes. An $s$ exciton is even too and cannot be reached by the odd dipole operator, $\Gamma_4^-$.

For $p$ excitons, count invariants with the 24 proper rotations. In the class order $E$, $8C_3$, $3C_2$, $6C_4$, $6C_2'$, the vector has characters $\chi_4=(3,0,-1,1,-1)$ and $\Gamma_2$ has $\chi_2=(1,1,1,-1,-1)$. The conduction state transforms as spin one half and the valence state as $\Gamma_2$ times spin one half. Two spins form a singlet and a vector, so the pair character is $\chi_2(1+\chi_4)$, which is $\Gamma_2^++\Gamma_5^+$.

A $p$ envelope supplies one vector and the light another. The number of allowed couplings is

$$\frac1{24}\sum\chi_2(1+\chi_4)\chi_4^2=\frac{36-12}{24}=1 .$$

The $\Gamma_2^+$ part alone gives $(9+3-6-6)/24=0$, so the coupling goes through $\Gamma_5^+$. Its three states transform as $yz$, $zx$ and $xy$. The matching combinations of polarization and wavevector are

$$W(e_yk_z+e_zk_y),\quad W(e_zk_x+e_xk_z),\quad W(e_xk_y+e_yk_x),$$

with one constant $W$. Each has its own vector $\mathbf w$. Adding their squared lengths gives

$$\sum|\mathbf w|^2=2|W|^2(e_x^2+e_y^2+e_z^2)=2|W|^2 .$$

The absorption summed over these degenerate states is independent of polarization. As far as symmetry is concerned, the earlier formulas apply with $|\mathbf w|^2$ replaced by $2|W|^2$. The quantitative condition of part (b) is not well met. An even $\Gamma_8^+$ valence band lies only about 0.13 eV from $\Gamma_7^+$, comparable with the exciton Rydberg of part (g). It mixes in at roughly the ten per cent level at $k=1/a$ and by a quarter or more at $k=2/a$, where the valence band is also far from parabolic. For Cu₂O the selection rules are reliable, while the hydrogenic numbers are a first approximation.

The $1S$ exciton is forbidden in the dipole approximation, but the $\Gamma_5^+$ pair states can couple to an electric quadrupole, whose components $yz$, $zx$ and $xy$ have the same symmetry. This requires the photon wavevector, which was neglected in part (a).

## (g) Numbers for the yellow series

**Question.** Take the rough values $E_g=2.2$ eV, $\mu=0.37m_0$ and $\varepsilon=7.5$. Find the first lines and compare their strength with the continuum.

**Solution.** Let $\mathrm{Ry}_0$ be the infinite-mass hydrogen Rydberg and $a_0$ the Bohr radius. Scaling them gives

$$\mathrm{Ry}=\mathrm{Ry}_0\frac{0.37}{7.5^2}=89.5\ \text{meV},\qquad a=a_0\frac{7.5}{0.37}=1.07\ \text{nm}.$$

The unknown $W$ cancels if each strength is divided by the continuum density at the gap. This defines an equivalent width: the energy interval over which a continuum of edge height would contain the strength of the line,

$$\Delta_n=\frac{S_n}{S(0^+)}=2\,\mathrm{Ry}\,\frac{n^2-1}{n^5}.$$

It is not a linewidth. For $2P$, the binding energy is $89.5/4=22.4$ meV and $\Delta_2=2(89.5)(0.09375)=16.8$ meV. The other lines follow in the same way. The mean radii come from diagonalizing the $l=1$ radial equation in a basis of 50 Laguerre functions.

| Line | Energy (eV) | $S_n/S_2$ | $\Delta_n$ (meV) | Mean radius (nm) |
|---|---|---|---|---|
| $2P$ | 2.1776 | 1.000 | 16.8 | 5.4 |
| $3P$ | 2.1901 | 0.351 | 5.9 | 13.4 |
| $4P$ | 2.1944 | 0.156 | 2.6 | 24.7 |
| $5P$ | 2.1964 | 0.082 | 1.4 | 39 |
| $6P$ | 2.1975 | 0.048 | 0.8 | 57 |

The energy digits are kept to display the model's spacings; a gap given only to 0.1 eV leaves the absolute positions uncertain by tens of millielectronvolts. For areas in $\varepsilon_2$, the factor $1/E_n^2$ lowers the $3P/2P$ ratio from 0.351 to 0.347, a relative change of about one per cent. Peak heights would also require the linewidths, which this model does not give.

The whole discrete series has the sum

$$\sum_{n=2}^\infty\frac{n^2-1}{n^5}=\zeta(3)-\zeta(5)=0.1651,$$

where $\zeta$ is the Riemann zeta function and its $n=1$ terms cancel. The $2P$ line holds $0.09375/0.1651=57\%$ of the discrete strength. The series has a total equivalent width of $2(89.5)(0.1651)=29.6$ meV. Numerical integration of $S(x)/S(0^+)$ from $x=0$ to 1 gives 134 meV for the first Rydberg of continuum. The lines together therefore carry 22% as much strength as that part of the continuum, although their strength is concentrated at separate energies. These comparisons refer to the direct continuum of the model only. In measured Cu₂O spectra the lines sit on a phonon-assisted background that is omitted here.

Two measured positions would determine the Rydberg within the model, since

$$E_3-E_2=\mathrm{Ry}\Big(\frac14-\frac19\Big)=\frac5{36}\mathrm{Ry}.$$

A third line would then test the hydrogenic spacing. Departures are expected where the assumptions weaken: nonparabolic bands, a valence band that is not isotropic, and screening or attraction that changes at short distance. The $1S$ state is the most exposed, because its radius scale is only 1.07 nm and its envelope is largest at zero separation. Its energy should not be inferred by extending the $P$ series to $n=1$. Higher $P$ states are larger and contain mostly smaller wavevectors, which favours the envelope description of their energies. Their absolute strengths do not share this advantage. They depend on the slope at the origin, and for every line in the table more than two thirds of the sum $\sum_{\mathbf k}A^*(\mathbf k)\,\mathbf w\cdot\mathbf k$ comes from $k>1/a$, about 40% from $k>2/a$ and about 11% from $k>7.9/a$, the zone edge for a lattice constant of 0.427 nm. This tail is nearly the same fraction for all lines, so a failure of the linear law mainly rescales $W$. Cutting the sum at the zone edge lowers every strength by 20%. Weighting $p_{cv}(\mathbf k)$ by $E_\lambda/(E_g+\hbar^2k^2/2\mu)$, as is common in two-band Bethe-Salpeter work, lowers every strength by 41%. In both cases $S_n/S_2$ and $\Delta_2$ change by well under one per cent. A coupling damped by $1/(1+k^2a^2/K^2)$ changes them by 2 to 3% for $K=4$ and by 5 to 10% for $K=2$. The constant $W$ is therefore an effective one, and the ratios are more reliable than the absolute strengths. The higher states are also more sensitive to weak electric fields, because their dipole matrix elements with neighbouring levels are larger and their spacings smaller.

Numerical values quoted here were computed with a short program.
